# Office hours: where the undercut pays

**The question.** A double heterojunction bipolar transistor has a GaAsSb base, an InP collector and a base contact on each side of the emitter stripe. The collector is etched away beneath the outer half of each contact. Predict the sign and size of the change in $f_{max}$ when one condition is altered: the undercut is absent; the undercut spans the whole contact; the contact resistivity doubles; the emitter width halves; the collector thickness doubles.

**Student:** Surely $f_{max}$ needs one base resistance and one collector capacitance. Multiply them and the question is finished.

**Lecturer:** The capacitance is spread along the base, so we must ask how much resistance each piece sees. Take the emitter as common terminal, the base as port 1, the collector as port 2, currents positive into the ports, and time dependence $e^{j\omega t}$. My premises are:

- The current gain is $h_{21}=\omega_T/(j\omega)$, with $\omega_T=2\pi f_T$.
- Base current enters the emitter junction uniformly across its width.
- The base-collector capacitance $C$ is much smaller than the junction's input capacitance.
- Emitter and collector series resistances are zero, and the base metal is an equipotential.

Mason's unilateral gain is

$$U=\frac{|h_{21}+h_{12}|^2}{4\,[\mathrm{Re}\,h_{11}\,\mathrm{Re}\,h_{22}+\mathrm{Im}\,h_{12}\,\mathrm{Im}\,h_{21}]}.$$

I keep its leading term at low $\omega$ and define $f_{max}$ by extrapolating that term to $U=1$.

**Student:** Then $\mathrm{Re}\,h_{11}$ is the base resistance $R$. And with the base open, the displacement current $j\omega Cv$ enters the junction and is amplified, so $\mathrm{Re}\,h_{22}=\omega_TC$. That gives my product $RC$.

**Lecturer:** You have left out the feedback term. Let $r$ be the voltage drop from the metal to a point in the base, per unit base current. By reciprocity, a displacement current $j\omega v\,dC$ entering at that point lifts the open base metal by $j\omega v(R-r)\,dC$ above the mean junction potential. That mean potential adds a real part to $h_{12}$, which does not enter the bracket. The bracket becomes

$$\omega_TRC-\omega_T\int(R-r)\,dC=\omega_T\int r\,dC\equiv\omega_T\tau .$$

Hence $U=\omega_T/(4\omega^2\tau)$, and

$$f_{max}=\sqrt{\frac{f_T}{8\pi\tau}},\qquad \tau=\int r\,dC .$$

**Student:** So capacitance close to the metal, in the electrical sense, costs less. What is $r$ in each region?

**Lecturer:** Let $L_E$ and $W_E$ be the emitter length and width, $W_g$ the gap on each side, $W_b$ the contact width on each side, $\rho_s$ the base sheet resistance and $\rho_c$ the contact resistivity. I use the same $\rho_s$ everywhere. Under the contact, the base voltage relative to the metal obeys $V''=V/L_T^2$, with $L_T=\sqrt{\rho_c/\rho_s}$. No current crosses the outer edge. With $x$ measured outward from the inner edge,

$$r(x)=R_c\,\frac{\cosh[(W_b-x)/L_T]}{\cosh(W_b/L_T)},\qquad R_c=\frac{\sqrt{\rho_s\rho_c}}{2L_E}\coth\frac{W_b}{L_T}.$$

The two gaps in parallel give $R_g=\rho_sW_g/(2L_E)$. Averaging the drop from the emitter edge over the emitter width gives $R_s=\rho_sW_E/(12L_E)$.

The depleted collector has thickness $T_c$ and capacitance per area $c=\varepsilon_r\varepsilon_0/T_c$. I neglect fringing and set the capacitance of the undercut region to zero. For an undercut $u\le W_b$ measured from the outer edge, integration gives $\tau=\tau_e+\tau_g+\tau_x$:

$$\tau_e=C_e(R_c+R_g+R_s),\quad C_e=cL_EW_E,$$

$$\tau_g=C_g(R_c+R_g/2),\quad C_g=2cL_EW_g,$$

$$\tau_x=c\rho_c\left[1-\frac{\sinh(u/L_T)}{\sinh(W_b/L_T)}\right].$$

**Student:** The length cancels, and without an undercut the contact term is $c\rho_c$, whatever the contact width. A wider contact has more capacitance!

**Lecturer:** It also has a smaller mean voltage drop. The base current fixes the integral of $V/\rho_c$ over the contact area, so the two effects cancel in $\tau_x$.

## The starting device

**Lecturer:** For InP, $\varepsilon_r=$ 12.34 (compiled value, Rakita 2019). The remaining parameters are assumed for a model device:

| Assumed parameter | Value |
|---|---|
| $W_E$, $W_g$, $W_b$ | 200 nm, 25 nm, 200 nm |
| $u$, $T_c$ | 100 nm, 100 nm |
| $L_E$ | 5 µm |
| $\rho_s$ | 1000 Ω per square |
| $\rho_c$ | 5 Ω µm² |
| Fixed delay $\tau_0$ | 0.2 ps |
| Collector velocity $v_c$ | 3 × 10⁷ cm/s |

The model's cutoff frequency follows from $1/(2\pi f_T)=\tau_0+T_c/(2v_c)$. I hold $\tau_0$ and $v_c$ fixed in every change.

The transfer length is 70.7 nm. The emitter, gap and contact terms are 14.2 fs, 2.29 fs and 4.21 fs, so $\tau=$ 20.6 fs. With $f_T=$ 434 GHz, the result is $f_{max}=$ 915 GHz.

## Changes one and two: the undercut

**Student:** Leave out the undercut and the capacitance under the contacts doubles. Then $\tau_x$ doubles, and $f_{max}$ drops by 8.86%.

**Lecturer:** The sign is right. But which half of the contact did you put back?

**Student:** The outer half. Its base voltage is closer to the metal's, so $r$ is smaller there. The added time must be less than the time already present.

**Lecturer:** Now quantify it. For $u=W_b/2$, the outer half holds a fraction

$$\frac{\sinh(W_b/2L_T)}{\sinh(W_b/L_T)}=\frac{1}{2\cosh(W_b/2L_T)}<\frac12$$

of $c\rho_c$. Here that fraction is 0.230. Without the undercut, $f_{max}$ is 888 GHz, a fall of 2.90%.

**Student:** So the undercut is hardly worth etching. Extending it across the other half should bring a similarly small gain.

**Lecturer:** Use the same fraction before you extrapolate.

**Student:** The inner half holds the remainder, which is more than half of $c\rho_c$. Removing it saves more time than the first half did, and the saving is taken from a smaller total. The second gain must be larger.

**Lecturer:** With $u=W_b$ we have $\tau_x=0$, while $R_c$ is unchanged because the metal still touches the base over its full width. The calculation gives 1020 GHz, a rise of 12.1%.

## Change three: twice the contact resistivity

**Student:** Back to the starting device. Contact resistance dominates my intuition: double $\rho_c$, double $\tau$, and lose 29.3% of $f_{max}$.

**Lecturer:** First establish the sign. With $k=1/L_T$ and $\rho_s$ fixed, the contact profile satisfies

$$\frac{d\ln r}{dk}=(W_b-x)\tanh[(W_b-x)k]-W_b\coth(W_bk)-\frac1k<0 .$$

Doubling $\rho_c$ lowers $k$, so $r$ rises everywhere under the contact, including at its inner edge, where $r=R_c$. All three terms of $\tau$ grow, and $f_{max}$ falls.

**Student:** And why not by my full amount?

**Lecturer:** Double both $\rho_s$ and $\rho_c$. Then $L_T$ stays put and $\tau$ exactly doubles. You doubled just one of them, so compare the two cases by asking what a larger $\rho_s$ does at fixed $\rho_c$. Put $z=W_b/L_T$, which grows with $\rho_s$. Then $R_c=\rho_c\,z\coth z/(2L_EW_b)$, and

$$\frac{d}{dz}(z\coth z)=\frac{\sinh z\cosh z-z}{\sinh^2z}>0 .$$

**Student:** So $R_c$ grows with $\rho_s$, as do $R_g$ and $R_s$. What about $\tau_x$?

**Lecturer:** Put $y=uz/W_b<z$. The logarithmic slope of $\sinh y/\sinh z$ with respect to $z$ is $(y\coth y-z\coth z)/z$, which is negative. So $\tau_x$ grows with $\rho_s$ too. Doubling $\rho_c$ alone therefore less than doubles $\tau$, and your loss is an upper bound. The calculated loss is 14.5%, leaving 782 GHz.

## Change four: half the emitter width

**Student:** Now I expect more than the simple answer. The emitter capacitance halves and the spreading resistance halves as well. So $\tau$ should fall below half, and $f_{max}$ should rise by more than 41.4%.

**Lecturer:** That is sound for part of $\tau_e$. What happens to the gap and contact terms?

**Student:** They do not contain $W_E$. They stay.

**Lecturer:** Then two effects compete. With the starting values on the right,

$$\tau_{new}-\frac{\tau}{2}=\frac{\tau_g+\tau_x}{2}-\frac{C_eR_s}{4}.$$

The first term is 3.25 fs, and the second is 0.911 fs. The unchanged outer terms win, so $\tau$ stays above half its old value. The rise is 27.7%, to 1170 GHz.

## Change five: twice the collector thickness

**Student:** This one must hurt. Carriers take longer to cross, so $f_T$ falls, and $f_T$ stands in the numerator.

**Lecturer:** What else contains $T_c$?

**Student:** Every term of $\tau$ is proportional to $c$, so $\tau$ halves. Now I have two opposite effects.

**Lecturer:** Combine them, with the thicker collector still fully depleted:

$$f_{max}^2\propto\frac{T_c}{\tau_0+T_c/(2v_c)} .$$

Dividing top and bottom by $T_c$ leaves $\tau_0/T_c+1/(2v_c)$ in the denominator, which falls as $T_c$ grows. So $f_{max}$ rises. Since $f_T$ falls, the rise is smaller than the factor $\sqrt2$ that halving $\tau$ alone would give.

**Student:** So the device becomes slower by one measure and faster by the other.

**Lecturer:** Yes: $f_T$ falls to 298 GHz, while $f_{max}$ rises by 17.3% to 1070 GHz.

## The answers together

| Single change from the starting device | $f_{max}$ (GHz) | Change (%) |
|---|---|---|
| No undercut | 888 | −2.90 |
| Undercut across the whole contact | 1020 | 12.1 |
| Contact resistivity doubled | 782 | −14.5 |
| Emitter width halved | 1170 | 27.7 |
| Collector thickness doubled | 1070 | 17.3 |

**Lecturer:** For each change, ask where capacitance is added or removed, how $r$ responds there, and whether $f_T$ moves as well.